Dear colleague,

Your dark strip between the large clear bond-pad region and the fine gates can tell us both the strength and the range of the flare at 248 nm. The readings below are made up for this exercise. $F$ is the flare from the pad region alone, as a fraction of the clear-field intensity, at distance $x$ inside the dark side of the straight boundary.

| $x$ (µm) | $F$ (%) |
|---|---|
| 2 | 3.12 |
| 4 | 1.73 |
| 8 | 1.02 |
| 16 | 0.570 |
| 32 | 0.338 |

Each $F$ has an independent relative standard error $s=$ 3%, rounding included; the distances are taken as exact.

**Problem.** Flare intensities add with the kernel $K/r^p$, $p>2$, at all distances $r$ that contribute. Find $K$, $p$ and their errors. Then predict the flare at a gate 10 µm from a finely patterned region of clear density $d=$ 0.6.

**From kernel to profile.** Treat the pad region as a uniform clear half-plane. Write $m=p-2$ and $K=\kappa r_0^m$ with $r_0=1$ µm, so that $\kappa$ is a pure number. Integrating along the boundary, then away from it, gives

$$F=K\int_x^\infty\! du\int_{-\infty}^{\infty}\!\frac{dv}{(u^2+v^2)^{p/2}}
=\kappa\,g(m)\left(\frac{r_0}{x}\right)^m,$$

$$g(m)=\frac{\sqrt\pi\,\Gamma\!\left(\frac{m+1}{2}\right)}{m\,\Gamma\!\left(\frac m2+1\right)}.$$

The inner integral supplies the gamma functions and a factor $u^{-1-m}$; the outer one turns that factor into $x^{-m}/m$.

**Inversion.** With $t_i=\ln(x_i/r_0)$ and $y_i=\ln F_i$, the model is the line $y=\ln[\kappa g(m)]-mt$. To first order, every $y_i$ has the same standard error $s$, so I use unweighted least squares. With bars for means and $S=\sum_i(t_i-\bar t)^2$,

$$m=-\frac{\sum_i(t_i-\bar t)(y_i-\bar y)}{S},\qquad
\kappa=\frac{e^{\bar y+m\bar t}}{g(m)}.$$

Your readings give $p=$ 2.801 and $\kappa=$ 0.0201; the latter is also the number for $K$ in µm$^{p-2}$.

**Errors.** Since $\sum_i(t_i-\bar t)=0$, the errors of $\bar y$ and $m$ are uncorrelated. Their variances are $s^2/n$ and $s^2/S$, with $n=5$. Differentiating $\ln\kappa=\bar y+m\bar t-\ln g(m)$ gives

$$\delta\ln\kappa=\delta\bar y+(\bar t-L)\,\delta m,$$

$$L=\frac{d\ln g}{dm}=\tfrac12\psi\!\left(\tfrac{m+1}{2}\right)-\tfrac12\psi\!\left(\tfrac m2+1\right)-\frac1m,$$

where $\psi$ is the digamma function. Hence

$$\sigma_p=\frac{s}{\sqrt S},\qquad
\frac{\sigma_\kappa}{\kappa}=s\sqrt{\frac1n+\frac{(\bar t-L)^2}{S}}.$$

These are 0.014 for $p$ and 5.2% for $\kappa$.

**At the gate.** Take each cell of the fine pattern as small enough for the kernel to be constant across it. The clear intensity in the integral is then replaced by its average $d$, and the flare becomes $dF$. With $t_g=\ln(x_g/r_0)$,

$$\ln(dF)=\ln d+\bar y-m(t_g-\bar t),$$

$$\frac{\sigma_{dF}}{dF}=s\sqrt{\frac1n+\frac{(t_g-\bar t)^2}{S}},$$

for exact $d$. The prediction is 0.508% of the clear-field intensity, with a relative error of 1.4%. This is smaller than the relative error of $\kappa$: the errors of $\kappa$ and $p$ are correlated, and they largely cancel within the measured range of distances.